# Implicit diffusion through a bending plate with force and moment balance

A solute that swells its host stresses the plate it diffuses through, and the stress changes the diffusion. The obvious scheme alternates: compute the stress from the present composition, hold the plate's stretch and curvature fixed while the solute moves for one timestep, then update them. At the end of the step the composition is new and the deformation is old, so a plate that nobody is pulling carries a net force. For the palladium foil treated below, twenty equal steps over the first second leave a mean stress of up to 3.95 MPa, against a largest true stress of 56 MPa.

The far face also suffers. A real plate bends as soon as solute enters one side, and the other side feels it before any solute has crossed. With frozen deformation that signal arrives a step late. The cure is to make stretch and curvature unknowns of the same implicit step as the composition.

## Stress in a free plate

Let the plate occupy $-h/2<z<h/2$, with entry face at $z=-h/2$ and $\zeta=z/h$. The solute occupies a fraction $x(\zeta,t)$ of the interstitial sites, one site per metal atom, and produces an isotropic linear swelling $\beta x$. Away from the edges of a thin plate at small deflection, the in-plane strain is $\varepsilon_0+\kappa z$, equal in both directions. The elastic part is $e=\varepsilon_0+\kappa z-\beta x$.

The faces carry no normal load, so $\sigma_{zz}=0$. Isotropic elasticity gives $e=(\sigma-\nu\sigma)/E$, hence

$$\sigma=Me,\qquad M=\frac{E}{1-\nu},$$

with tension positive. Mechanics is taken as quasi-static, without plastic flow. Zero force and zero moment require $\int\sigma\,dz=0$ and $\int\sigma z\,dz=0$. The first gives $\varepsilon_0h=\beta\int x\,dz$. In the second the $\varepsilon_0$ term vanishes by symmetry and $\kappa h^3/12=\beta h^2\int\zeta x\,d\zeta$. Therefore

$$\varepsilon_0=\beta A,\quad \kappa=\frac{\beta B}{h},\quad A=\int x\,d\zeta,\quad B=12\int\zeta x\,d\zeta,$$

$$\sigma=M\beta\,(A+B\zeta-x).$$

All integrals over $\zeta$ run from $-1/2$ to $1/2$. For a linear profile $x=\alpha+\gamma\zeta$, $A=\alpha$ and $B=12\gamma/12=\gamma$, so $\sigma=0$: the plate removes a linear misfit by bending.

A second case is a plate held flat but free to stretch. Then $\kappa=0$, the $B$ terms are deleted, and the clamps carry the moment.

## What stress does to the solute

The elastic energy per volume is $\tfrac12(\sigma e+\sigma e)=Me^2$, so per plate area $W=\int Me^2dz$. Its derivatives with respect to $\varepsilon_0$ and $\kappa$ are $2\int\sigma\,dz$ and $2\int\sigma z\,dz$. Both vanish, so a change $\delta x$ alters $W$ through the swelling term alone:

$$\delta W=-2\beta\int\sigma\,\delta x\,dz .$$

With $N$ moles of metal per volume, $\delta x\,dz$ adds $N\delta x\,dz$ moles of solute per area. The chemical potential therefore gains $-2\beta\sigma/N$: tension attracts a swelling solute. Adding site entropy and a mean-field attraction $a$, defined for the stress-free solid, gives, up to a constant,

$$\frac{\mu}{RT}=\ln\frac{x}{1-x}-ax-\chi(A+B\zeta-x),\qquad \chi=\frac{2\beta^2M}{NRT}.$$

The stress term was tested against finite differences of a three-dimensional elastic energy minimised over stretch and bend. The largest difference was $1.5\times10^{-14}$ of the largest value.

Let $X=x(1-x)$, where the factor $1-x$ accounts for blocked sites, and let $D$ be the dilute, stress-free diffusivity, taken constant. The flux towards the exit is $J=-(DN/h)X\,\partial_\zeta(\mu/RT)$. Since $\partial_\zeta\ln[x/(1-x)]=x'/X$,

$$J=-\frac{DN}{h}\left[(1-aX+\chi X)x'-\chi XB\right].$$

Stress raises the local coefficient, while bending adds a drift set by the whole profile. For a linear profile $x'=B$, and the two effects cancel.

The gas on each side prescribes $\mu$, not $x$. The face composition thus depends on $A$ and $B$, which is how the far face learns of bending.

## The step that balances

Use scaled time $\tau=Dt/h^2$ and flux $f=Jh/(DN)$, so that $\partial_\tau x=-\partial_\zeta f$. Put nodes $\zeta_0,\dots,\zeta_n$ symmetrically, with nodes on both faces. Let $d_i=\zeta_{i+1}-\zeta_i$; each node owns half of each adjacent interval, of total width $w_i$. The discrete moments are

$$A=\sum_iw_ix_i,\qquad B=\frac{\sum_iw_i\zeta_ix_i}{\sum_iw_i\zeta_i^2}.$$

Dividing by the discrete second moment, not by $1/12$, keeps a linear profile stress-free on the grid. Since $\sum w_i=1$ and $\sum w_i\zeta_i=0$, the sums of $w_i\sigma_i$ and $w_i\zeta_i\sigma_i$ also vanish.

With $\bar x$ the mean of neighbouring nodes, $\bar X=\bar x(1-\bar x)$, and $\mu_i$ now meaning $\mu/RT$ at a node,

$$f_{i+1/2}=-\bar X_{i+1/2}\frac{\mu_{i+1}-\mu_i}{d_i}.$$

At interior nodes the backward-Euler residual is

$$r_i=\frac{w_i(x_i-x_i^{\rm old})}{\Delta\tau}+f_{i+1/2}-f_{i-1/2},$$

and at the faces $r_0=\mu_0-\mu_{\rm in}$ and $r_n=\mu_n-\mu_{\rm out}$. All $\mu_i$ use the new $A$ and $B$.

Write $m=(A,B)^T$, let $P$ be the two-row matrix that forms the moments, and let $s=m-Px$. Newton's method requires

$$T\,\delta x+C\,\delta m=-r,\qquad \delta m-P\,\delta x=-s .$$

$T$ is tridiagonal. With $g_i=\partial\mu_i/\partial x_i=1/X_i-a+\chi$, its flux entries follow from

$$\frac{\partial f_{i+1/2}}{\partial x_i}=-\frac{1-2\bar x}{2}\frac{\mu_{i+1}-\mu_i}{d_i}+\frac{\bar Xg_i}{d_i},$$

$$\frac{\partial f_{i+1/2}}{\partial x_{i+1}}=-\frac{1-2\bar x}{2}\frac{\mu_{i+1}-\mu_i}{d_i}-\frac{\bar Xg_{i+1}}{d_i}.$$

Interior diagonals also have $w_i/\Delta\tau$; the face rows contain $g_0$ and $g_n$.

$C$ has two columns. $A$ shifts every $\mu_i$ equally, so its column is zero inside and $-\chi$ at the faces. The $B$ column is $-\chi\zeta$ at the faces and $\chi(\bar X_{i+1/2}-\bar X_{i-1/2})$ inside. The first equation gives $\delta x=-T^{-1}r-T^{-1}C\,\delta m$. Inserting this in the second,

$$(I+PT^{-1}C)\,\delta m=-s-PT^{-1}r .$$

Each iteration costs one banded solve with three right-hand sides and one $2\times2$ solve. The exit flux includes the change stored in the last half volume: $f_{\rm exit}=f_{n-1/2}-w_n(x_n-x_n^{\rm old})/\Delta\tau$.

On the same twenty steps the net mean stress falls from 3.95 MPa to $1.7\times10^{-13}$ MPa. Balance does not remove the time error of such coarse steps: relative to the steady flux, the exit flux at 0.1 s is 0.086 lagged, 0.065 coupled and 0.060 converged, and at 0.5 s it is 0.031, 0.024 and 0.005. Halving the timestep and the grid spacing reduced successive changes in $B$ by factors 2.03 and 4.03, as expected for first order in time and second order in space.

## A small step in the entry gas

For a small change from uniform $x_0$, write $x=x_0+u$, let $A$ and $B$ now denote moments of $u$, and define

$$X_0=x_0(1-x_0),\quad q=\chi X_0,\quad K_0=1-aX_0,\quad K=K_0+q .$$

$DK_0$ is the chemical diffusivity without stress, and $K_0>0$ is assumed. If the entry value of $\mu/RT$ rises by $m_g$, linearising and multiplying the face conditions by $X_0$ gives

$$\partial_\tau u=Ku'',\qquad f=-Ku'+qB,$$

$$Ku-q(A+B\zeta)=X_0m_g\ \text{(entry)},\quad 0\ \text{(exit)}.$$

The free steady state is $u=U(1/2-\zeta)$. It is stress-free, with $K_0U=X_0m_g$ and $f_{ss}=X_0m_g$.

**Early response.** At first $A$ and $B$ are negligible, so the entry face takes $u_s=X_0m_g/K$. Half-space diffusion supplies an inward flux $u_s\sqrt{K/(\pi\tau)}$, whose time integral is the layer content

$$Q=2u_s\sqrt{K\tau/\pi}.$$

The layer sits at $\zeta=-1/2$, so $A=Q$ and $B=-6Q$. At the exit $A+B/2=-2Q$: bending compresses that face. Its boundary condition lowers the composition to $u=-(2q/K)Q=-b\sqrt\tau$, where $b=(4q/K)u_s\sqrt{K/\pi}$.

By superposing the half-space response to each small surface change, the flux leaving through the exit is

$$\sqrt{\frac K\pi}\int_0^\tau\frac{b\,d\tau'}{2\sqrt{\tau'(\tau-\tau')}}=\frac b2\sqrt{\pi K}=2qu_s ,$$

since the integral of $1/\sqrt{\tau'(\tau-\tau')}$ is $\pi$. Relative to $f_{ss}=Ku_s$,

$$\frac{f_{\rm exit}(0^+)}{f_{ss}}=\frac{2q}{K}\ \text{(free)},\qquad -\frac qK\ \text{(flat)}.$$

In the flat plate $B$ is absent and the exit sees $A=+Q$, a tension half as large, so solute first enters there. The free plate emits solute that was already in it. With no initial solute $q=0$, and this linear signal disappears.

**All times.** Take a Laplace transform with variable $p$ and $k^2=p/K$. The solution is a sum of $\cosh k\zeta$ and $\sinh k\zeta$; call their values at the exit $c$ and $o$. Integration gives

$$A=\frac{2c}{k}\tanh\frac k2,\qquad B=12\,o\left(\frac{\coth(k/2)}k-\frac2{k^2}\right).$$

Adding and subtracting the face conditions gives $Kc-qA=X_0m_g/(2p)$ and $Ko-qB/2=-X_0m_g/(2p)$. The transformed exit flux is

$$\hat f=-Kk\left(c\tanh\frac k2+o\coth\frac k2\right)+qB .$$

For large $k$ the hyperbolic ratios tend to one. With $\eta=q/K$, expanding $c$ and $o$ through $k^{-2}$ gives

$$c+o\simeq\frac{X_0m_g}{2pK}\left(-\frac{4\eta}{k}+\frac{12\eta-32\eta^2}{k^2}\right),$$

and $qB\simeq-6\eta X_0m_g/(pk)$. Hence $\hat f/f_{ss}\simeq2\eta/p-(12\eta-16\eta^2)/(pk)$. Since $1/(pk)$ inverts to $2\sqrt{K\tau/\pi}$,

$$\frac{f_{\rm exit}}{f_{ss}}\simeq2\eta-(12\eta-16\eta^2)\,2\sqrt{\frac{K\tau}{\pi}} .$$

For $\eta<3/4$, which includes the example below, the free signal therefore decays while diffusion is still confined near the faces. Numerical inversion of the full transform tested the timestepper at six times for both supports; the largest difference was 0.0029 of the steady flux.

**Time lag.** At late time the released amount approaches $f_{ss}(\tau-\tau_L)$, so $f_{ss}\tau_L=\int_0^\infty(f_{ss}-f_{\rm exit})d\tau$. Let $\psi$ be the time integral of $(\mu-\mu_{ss})/RT$. Because $f=-X_0\partial_\zeta(\mu/RT)$, integrating conservation over time gives $u_{ss}=X_0\psi''$, and the flux deficit is $X_0\psi'(1/2)$. Prescribed gases make $\psi=0$ at both faces, so integration by parts gives

$$\psi'(1/2)=\int(\zeta+\tfrac12)\psi''d\zeta,\qquad \tau_L=\frac{1}{f_{ss}}\int(\zeta+\tfrac12)u_{ss}\,d\zeta .$$

For the free plate the integral is $U(1/4-1/12)=U/6$, and $f_{ss}=K_0U$. For the flat plate, subtracting the face conditions gives slope $-X_0m_g/K$, while adding them gives mean $A=X_0m_g/(2K_0)$. Its integral is $A/2-X_0m_g/(12K)$. Thus

$$t_L^{\rm free}=\frac{h^2}{6DK_0},\qquad t_L^{\rm flat}=\frac{h^2}{D}\left(\frac1{4K_0}-\frac1{12K}\right).$$

In this linear problem the free time lag contains no stress coupling, although the transient does: the lag depends on the steady profile, which is stress-free. A lag measurement cannot reveal the coupling in that case; at constant temperature, the early exit flux can.

## Hydrogen through a palladium foil

Take a cold-rolled foil 100 µm thick, a freely bending disc of radius 4 mm at 473 K. Rough typical inputs are $E=120$ GPa, $\nu=0.39$, $\beta=0.063$, $D=1.0\times10^{-5}$ cm²/s, metal molar volume 8.9 cm³/mol and attraction 0.19 eV. They give $M=197$ GPa, $a=4.66$, $\chi=3.53$ and $h^2/D=10$ s.

Both sides start in equilibrium at H/Pd = 0.020. The entry hydrogen pressure is then raised by a factor 1.51, which corresponds to 0.025 in stress-free metal. Here $q=0.0693$, $K_0=0.909$ and $K=0.978$. The predicted jumps are $2(0.0693)/0.978=0.142$ of steady flux for the free foil and $-0.071$ for the flat one.

| Time (s) | Free flux / steady | Flat flux / steady | Free exit stress (MPa) |
|---:|---:|---:|---:|
| 0.001 | 0.133 | −0.071 | −1.15 |
| 0.01 | 0.114 | −0.071 | −3.45 |
| 0.1 | 0.060 | −0.072 | −9.08 |
| 0.5 | 0.006 | −0.041 | −12.1 |
| 2 | 0.660 | 0.660 | −3.99 |

The table comes from first-order time steps, and its last digit is not converged everywhere. In the limit of small steps the 2 s row becomes 0.663, 0.663 and −3.95 MPa, the 0.5 s fluxes become 0.005 and −0.0425, and the 1 ms fluxes about 0.132 and −0.070.

At 0.01 s, $\tau=10^{-3}$ and $\eta=0.0708$. The expansion gives $0.142-0.770\times0.0353=0.115$, close to the nonlinear 0.114.

The stresses can be traced as well. The largest computed value, 56.3 MPa, occurs at the entry at the first time level, 10 µs after the step; the limit as $t\to0$ is 56.5 MPa. Division by $M\beta=12.4$ GPa gives $u_s\simeq0.00454$. At 1 ms, $Q\simeq0.00454\times0.0112=5.1\times10^{-5}$. The exit stress is about $-2QM\beta(1-q/K)=-1.17$ MPa, against the computed −1.15 MPa.

The same $u_s$ explains the failed scheme. Its first step has $\Delta\tau=0.005$ and solves $u/\Delta\tau=Ku''$, giving an exponential layer of depth $\sqrt{K\Delta\tau}=0.070$. The content missing from the frozen mean is $0.00454\times0.070=3.2\times10^{-4}$, equivalent to 3.9 MPa. This first-step error falls as $\sqrt{\Delta\tau}$, so a tenfold reduction needs a hundredfold shorter step.

The steady curvature is $0.063\times0.005/(10^{-4}\,{\rm m})=3.15$ m⁻¹, a radius of 317 mm, and the disc centre deflects 25 µm. Neglecting the small remaining stress, integration of the steady flux law gives $f=\int(1-aX)dx=0.00449$. Multiplication by $DN/h=1.12\times10^{-4}$ mol/(cm² s) gives $5.04\times10^{-7}$ mol/(cm² s), the computed value for the free foil. The flat foil stays stressed, so this estimate does not cover it, but its computed flux is the same to the digits shown; in the small-step theory both supports have $f_{ss}=X_0m_g$. An independent solution of the free nonlinear steady equation, by shooting for $A$, $B$ and $J$, agreed to a relative $2.9\times10^{-7}$.

The time lags are 1.85 s free and 1.91 s flat; the small-step formulas give 1.83 and 1.90 s.

A real foil may not be elastically isotropic. Rough palladium crystal constants give $M$ of about 130 GPa for a (100) texture and 290 GPa for (111). With the other inputs fixed, the early free jump becomes about 0.10 or 0.20 instead of 0.14. The peak stress is 0.28 of a rough 200 MPa cold-worked yield stress; annealed foil is softer and may yield. Total gas pressures must be equalised with inert gas: at a rough base pressure of 760 Torr, the unbalanced load would add roughly 100 MPa of bending stress, by small-deflection theory for a simply supported edge. That theory is only a rough guide here, since it predicts a deflection of about 0.7 of the thickness. Large-deflection stretching adds about 1.2 MPa of tension at the disc centre and about twice that in hoop compression at the rim, more than the model's final 0.12 MPa, so that residual has no predictive value. The same stretching lowers the steady curvature by about 1%, to roughly 3.12 m⁻¹, and leaves about 0.3 MPa of bending stress. If the activation volume of a diffusion jump equals the solute's own swelling volume, the peak stress changes the mobility by about 1.6%; the change is proportional to that activation volume.

Heat matters more for the early signal. With a rough absorption heat of 10 kJ per mole of H, fully retained, the foil would finally warm by 1 K. That is worth only 2.6% of the driving force, but the early exit signal is driven by a much smaller shift. Heat crosses the foil in about 0.4 ms, and warming expels hydrogen. Per unit of mean uptake it raises $\mu/RT$ at the exit by about 2.2, while stress contributes $2\chi=7.1$ in the free foil and $-\chi=-3.5$ in the flat one. Retained heat would therefore raise the early free jump from 0.14 to about 0.18 and shrink the flat one from −0.07 to about −0.03. The table is for constant temperature, and a measurement of the coupling must allow for this warming.
 The mechanical response takes about 0.1 ms (a scaling estimate gives 0.14 ms, and the lowest axisymmetric mode of the free disc has a period of 0.11 ms), so the jump is not literally instantaneous. With a sticking probability of $10^{-3}$, surface resistance is $4\times10^{-4}$ of bulk resistance. The early signal is more sensitive than that ratio suggests, because it competes only with the thin diffusion layers at the faces. In the small-step theory the free exit flux then starts from zero, and it is 0.120 instead of 0.139 at 0.1 ms and 0.128 instead of 0.133 at 1 ms. At a sticking probability of $10^{-4}$ it is 0.083 at 1 ms, and a badly contaminated surface could hide the signal. The mean-field phase limit, H/Pd = 0.19, lies far above the compositions used, but it should not be taken as the limit for real palladium.

The numerical output below gives the remaining stresses and curvatures.

## Computed values

```
temperature 473 K; thickness 100 um; disc radius 4 mm
Young modulus 120 GPa; Poisson ratio 0.39; M 196.7 GPa
swelling beta 0.063; metal molar volume 8.9 cm3/mol; D 1.0e-05 cm2/s
attraction 0.19 eV; a 4.661; chi 3.534
H/Pd base 0.020, entry (stress-free) 0.025
X0 0.0196; q 0.0693; K0 0.9086; K 0.9779
time unit h^2/D 10.00 s
entry/base hydrogen pressure ratio 1.507; rough base 760 Torr; entry 1145 Torr
grid nodes 161; time steps 1198; most Newton iterations 5
energy-derivative test, relative error 1.5e-14
Laplace test, largest error / steady flux 0.0029
early jump formula / steady: free 0.1417, flat -0.0708
small-step run at tau=1e-4: free 0.1335, flat -0.0712
scaled time lag, free: run 0.1834, formula 0.1834
scaled time lag, flat: run 0.1899, formula 0.1899
spline balance error 4.3e-04; shooting relative error 2.9e-07
refinement ratios: time 2.03, space 4.03
net mean stress, 20 coarse steps: lagged 3.95 MPa, implicit 1.7e-13 MPa
t (s) | exit flux/steady free, flat | curvature (1/m) | free-foil stress entry, exit (MPa) | flat exit (MPa)
  0.001 |  0.1325 -0.0706 |  0.190 |  -54.25   -1.15 |   0.59
  0.010 |  0.1143 -0.0708 |  0.581 |  -49.48   -3.45 |   1.86
  0.100 |  0.0597 -0.0716 |  1.644 |  -35.92   -9.08 |   5.93
  0.500 |  0.0064 -0.0413 |  2.806 |  -18.04  -12.09 |  13.47
  2.000 |  0.6600  0.6598 |  3.141 |   -4.07   -3.99 |  24.57
  5.000 |  0.9758  0.9758 |  3.149 |   -0.40   -0.39 |  28.21
 30.000 |  1.0000  1.0000 |  3.150 |   -0.12   -0.12 |  28.49
steady flux: free 5.042e-07, flat 5.042e-07 mol/(cm2 s)
example time lag: free 1.847 s, flat 1.911 s
steady bend radius 317 mm; centre deflection 25.2 um
largest stress 56.3 MPa; rough cold-worked yield 200 MPa; ratio 0.28
texture: M(100) 130 GPa, M(111) 288 GPa; early jump 0.096, 0.201
large-deflection membrane stress 1.19 MPa
bending stress if gas pressures were not equalised 104 MPa
surface/bulk resistance at sticking 1e-03: 3.8e-04
adiabatic warming 1.00 K; share of driving force 0.026
stress change of ln(mobility), activation volume = solute volume: 0.0161
flexural response time 0.14 ms
phase limit of the model H/Pd 0.193
```
